# Trigonometric and hyperbolic potentials in an undoped asymmetric double-gate film: a program that tests the result

```python
"""
Undoped asymmetric double-gate film, electrons only, classical statistics.
Result under test: u'' = exp(u)/L^2 has the constant g = u'^2 - 2 exp(u)/L^2.
  g < 0: exp(u) = 2 L^2 k^2 / cos^2(k (x-x0)),   k = sqrt(-g)/2
  g > 0: exp(u) = 2 L^2 k^2 / sinh^2(k (x-x0)),  k = sqrt(g)/2
and the gate voltages decide the sign of g through explicit border curves.
Symbols: u = potential / thermal voltage, x = depth in nm, L2 = L^2 in nm^2,
U1, U2 = gate voltages from flat band / thermal voltage (front, back),
lam1, lam2 = insulator thickness * film permittivity / insulator permittivity.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_bvp, solve_ivp, simpson
from scipy.linalg import solve_banded, eigvalsh_tridiagonal
from scipy.optimize import brentq, bisect

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e

# ---- round model parameters, typical of a fin-transistor film ----
T = 300.0
t = 10.0                      # film thickness, nm
eps_film, eps_ins = 12.0, 4.0
tox1, tox2 = 1.0, 2.0         # insulator thicknesses, nm
ni = 1e10                     # intrinsic density, cm^-3
V1 = 0.55                     # front gate from flat band, V
eps = eps_film * sc.epsilon_0
lam1, lam2 = tox1 * eps_film / eps_ins, tox2 * eps_film / eps_ins
phi = kB * T / q
L2 = eps * phi / (q * ni * 1e6) * 1e18


def numerical_film(U1, U2):
    """Boundary-value solution that knows nothing about the branches."""
    n = 401
    x = np.linspace(0, t, n)
    h = x[1] - x[0]
    u = U1 + (U2 - U1) * (x + lam1) / (t + lam1 + lam2)
    volume = np.full(n, h)
    volume[[0, -1]] = h / 2
    link = np.concatenate(([1 / lam1], np.full(n - 1, 1 / h), [1 / lam2]))
    for _ in range(300):
        slope = link * np.diff(np.concatenate(([U1], u, [U2])))
        charge = volume * np.exp(u) / L2
        band = np.zeros((3, n))
        band[0, 1:] = 1 / h
        band[2, :-1] = 1 / h
        band[1] = -link[:-1] - link[1:] - charge
        step = solve_banded((1, 1), band, charge - np.diff(slope))
        u = u + step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    sol = solve_bvp(
        lambda x, y: np.vstack((y[1], np.exp(y[0]) / L2)),
        lambda a, b: np.array([a[1] - (a[0] - U1) / lam1,
                               b[1] - (U2 - b[0]) / lam2]),
        x, np.vstack((u, np.gradient(u, x))), tol=1e-8, max_nodes=20000)
    assert sol.status == 0
    return sol


def numerical_constant(Va, Vb):
    """First-integral constant, read where the slope is smallest."""
    u, s = numerical_film(Va / phi, Vb / phi).y
    i = np.argmin(np.abs(s))
    return s[i]**2 - 2 * np.exp(u[i]) / L2


def analytic_film(U1, U2):
    """Front potential, front slope and g from one scalar equation."""
    def front(u0):
        s0 = (u0 - U1) / lam1
        return s0, s0**2 - 2 * np.exp(u0) / L2

    def mismatch(u0):
        s0, g = front(u0)
        root = np.sqrt(g / 4 + 0j)
        if root.imag * t >= np.pi:
            return 1e6                      # a pole lies in the film
        c = np.cosh(root * t).real
        s = (np.sinh(root * t) / root).real if root != 0 else t
        w = c - s0 / 2 * s                  # exp(-u/2) relative to x = 0
        if w <= 0:
            return 1e6
        dw = g / 4 * s - s0 / 2 * c
        return u0 - 2 * np.log(w) - 2 * lam2 * dw / w - U2

    u0 = bisect(mismatch, min(U1, U2) - 20, max(U1, U2), xtol=1e-13)
    return (u0,) + front(u0)


def branch(x, s0, g):
    """Potential and slope on the branch picked by the sign of g."""
    k = np.sqrt(abs(g)) / 2
    if g < 0:
        x0 = np.arctan(-s0 / (2 * k)) / k
        z = k * (x - x0)
        return np.log(2*L2*k**2 / np.cos(z)**2), 2*k*np.tan(z), k, x0
    x0 = np.arctanh(2 * k / s0) / k
    z = k * (x - x0)
    return np.log(2*L2*k**2 / np.sinh(z)**2), -2*k/np.tanh(z), k, x0


def strong_side(a, lam, len2):
    return np.log(2 * len2 / a**2) + 2 * lam / a


def weak_side(a, lam, len2):
    return np.log(2 * len2 / (t + a)**2) - 2 * lam / (t + a)


def lower_border(U1, len2):
    """Back-gate value at g = 0 when the front gate is the stronger."""
    a = brentq(lambda a: strong_side(a, lam1, len2) - U1, 1e-3, 1e6)
    return weak_side(a, lam2, len2), a


def upper_border(U1, len2):
    """Back-gate value at g = 0 when the back gate is the stronger."""
    b = brentq(lambda b: weak_side(b, lam1, len2) - U1, 1e-6, 1e6)
    return strong_side(b, lam2, len2)


# ---- symbolic tests: linearization and the admissible branches ----
X, K, LL = sp.symbols("x k L", positive=True)
uf = sp.Function("u")(X)
wf = sp.exp(-uf / 2)
ratio = sp.expand(sp.diff(wf, X, 2) / wf)
ratio = ratio.subs(sp.Derivative(uf, (X, 2)), sp.exp(uf) / LL**2)
g_sym = sp.diff(uf, X)**2 - 2 * sp.exp(uf) / LL**2
assert sp.simplify(ratio - g_sym / 4) == 0
point = {X: sp.Rational(7, 10), K: sp.Rational(6, 5), LL: sp.Rational(9, 4)}
amp = 1 / (sp.sqrt(2) * LL * K)
for w, const in ((amp * sp.cos(K * X), -4 * K**2),
                 (amp * sp.sinh(K * X), 4 * K**2),
                 (X / (sp.sqrt(2) * LL), sp.Integer(0))):
    us = -2 * sp.log(w)
    poisson = sp.diff(us, X, 2) - 1 / (w * LL)**2
    integral = sp.diff(us, X)**2 - 2 / (w * LL)**2 - const
    assert abs(sp.N(poisson.subs(point), 30)) < 1e-20
    assert abs(sp.N(integral.subs(point), 30)) < 1e-20
# cosh would need a negative electron density
assert sp.N(sp.diff(-2 * sp.log(sp.cosh(K * X)), X, 2).subs(point)) < 0

# ---- branch formulas against the boundary-value solver ----
grid = np.linspace(0, t, 201)
cases = {}
for Va, Vb in ((V1, 0.50), (V1, 0.43), (V1, 0.20), (0.35, 0.60)):
    u0, s0, g = analytic_film(Va / phi, Vb / phi)
    u, s, k, x0 = branch(grid, s0, g)
    num = numerical_film(Va / phi, Vb / phi)
    un, sn = num.sol(grid)
    assert np.max(np.abs(u - un)) < 1e-5
    assert np.max(np.abs(s - sn)) < 1e-5
    assert np.max(np.abs(sn**2 - 2 * np.exp(un) / L2 - g)) < 1e-5
    sheet = eps * phi * (s[-1] - s[0]) * 1e9 / q * 1e-4
    counted = simpson(ni * np.exp(un), x=grid) * 1e-7
    assert abs(sheet / counted - 1) < 1e-4
    cases[(Va, Vb)] = (u, s, g, k, x0, sheet)
caseA, caseB, caseC = (cases[(V1, v)] for v in (0.50, 0.43, 0.20))
assert caseA[2] < 0 and 0 < caseA[4] < t
assert caseB[2] < 0 and caseB[4] > t and np.all(caseB[1] < 0)
assert caseC[2] > 0 and caseC[4] < 0
assert cases[(0.35, 0.60)][2] > 0 and cases[(0.35, 0.60)][4] > t

# ---- monotonic dependence on the front potential, by integration ----
back_gate, constants_seen = [], []
for u0 in np.linspace(10, caseA[0][0], 8):
    run = solve_ivp(lambda x, y: [y[1], np.exp(y[0]) / L2], (0, t),
                    [u0, (u0 - V1 / phi) / lam1], rtol=1e-9, atol=1e-10)
    assert run.success
    ue, se = run.y[:, -1]
    back_gate.append(ue + lam2 * se)
    constants_seen.append(se**2 - 2 * np.exp(ue) / L2)
assert np.all(np.diff(back_gate) > 0)
assert np.all(np.diff(constants_seen) < 0)

# ---- borders between the branches ----
Uc, a_c = lower_border(V1 / phi, L2)
Vc = phi * Uc
Vc_num = brentq(lambda v: numerical_constant(V1, v), 0.30, 0.50, xtol=1e-9)
assert abs(Vc - Vc_num) < 1e-6
scan = [0.10, 0.30, 0.40, 0.42, 0.50, 0.55, 0.80, 1.20]
g_scan = np.array([numerical_constant(V1, v) for v in scan])
assert all((g < 0) == (v > Vc) for g, v in zip(g_scan, scan))
assert np.all(np.diff(g_scan[:6]) < 0)

V1_low = 0.35
V_lo = phi * lower_border(V1_low / phi, L2)[0]
V_hi = phi * upper_border(V1_low / phi, L2)
for v in (0.10, 0.30, 0.33, 0.35, 0.36, 0.38, 0.50):
    assert (numerical_constant(V1_low, v) < 0) == (V_lo < v < V_hi)

assert lam2 <= t
V_sat = phi * (np.log(2 * L2 / t**2) - 2 * lam2 / t)
assert numerical_constant(1.2, V_sat + 0.002) < 0
assert numerical_constant(1.2, V_sat - 0.002) > 0

k_edge = brentq(lambda k: np.log(2 * L2 * k**2 / np.cos(k * t)**2)
                + 2 * lam1 * k * np.tan(k * t) - V1 / phi,
                1e-4 / t, (np.pi / 2 - 1e-6) / t)
V_edge = phi * np.log(2 * L2 * k_edge**2)
assert abs(numerical_film(V1 / phi, V_edge / phi).y[1, -1]) < 1e-5

# ---- neglected effects ----


def thermal_length(mass):
    return np.sqrt(2 * np.pi * hbar**2 / (mass * m0 * kB * T)) * 1e9


def quantum_ratio(u_on_grid, mass):
    """Quantum / classical sheet density in the same fixed potential."""
    n = 800
    h = t / (n + 1)
    top = np.max(u_on_grid)
    u = np.interp(h * np.arange(1, n + 1), grid, u_on_grid) - top
    hop = hbar**2 / (2 * mass * m0 * (h * 1e-9)**2) / (kB * T)
    levels = eigvalsh_tridiagonal(2 * hop - u, np.full(n - 1, -hop))
    classical = simpson(np.exp(u_on_grid - top), x=grid)
    return np.sum(np.exp(-levels)) * thermal_length(mass) / classical


heavy, light = 0.9, 0.2
for mass in (heavy, light):   # flat box: known loss of half a state
    expected = 1 - thermal_length(mass) / (2 * t)
    assert abs(quantum_ratio(0 * grid, mass) - expected) < 1e-3

Nc = 3e19                     # rough band density of states, cm^-3
n_peak = ni * np.exp(max(np.max(c[0]) for c in (caseA, caseB, caseC)))
pressure_excess = n_peak / Nc / 2**2.5
hole_ratio = np.exp(-2 * np.min(caseC[0]))
ins_field = max(abs(c[1][0]) for c in (caseA, caseB, caseC))
ins_field *= phi * 10 * eps_film / eps_ins

barrier, ins_mass, mobility = 3.0, 0.5, 300.0
decay = np.sqrt(2 * ins_mass * m0 * barrier * q) / hbar
transmission = np.exp(-2 * decay * tox1 * 1e-9)
speed = np.sqrt(kB * T / (2 * np.pi * light * m0)) * 100
J_gate = q * ni * np.exp(caseA[0][0]) * speed * transmission
n_min = ni * np.exp(np.min(caseA[0]))
fermi_drop = J_gate * t * 1e-7 / (q * mobility * n_min)

q_end = brentq(lambda p: p * (lam1 + lam2) * np.cos(p * t)
               + (1 - p**2 * lam1 * lam2) * np.sin(p * t), 1e-6, np.pi / t)
cells = 1000
hc = t / cells
diag = np.full(cells, 2 / hc)
diag[0] = 1 / hc + 1 / (lam1 + hc / 2)
diag[-1] = 1 / hc + 1 / (lam2 + hc / 2)
low = eigvalsh_tridiagonal(diag / hc, np.full(cells - 1, -1 / hc**2),
                           select="i", select_range=(0, 0))[0]
assert abs(np.sqrt(low) / q_end - 1) < 1e-4

T_hot, gap = 400.0, 1.1
phi_hot = kB * T_hot / q
ni_hot = ni * (T_hot / T)**1.5 * np.exp(gap / 2 * (1 / phi - 1 / phi_hot))
L2_hot = eps * phi_hot / (q * ni_hot * 1e6) * 1e18
Vc_hot = phi_hot * lower_border(V1 / phi_hot, L2_hot)[0]

# ---- printed numbers ----
print(f"Temperature {T:.0f} K, thermal voltage {phi*1e3:.3f} mV")
print(f"Film {t:.0f} nm, insulators {tox1:.0f} and {tox2:.0f} nm")
print(f"Permittivities: film {eps_film:.0f}, insulator {eps_ins:.0f}")
print(f"Intrinsic density {ni:.1e} cm^-3, L = {np.sqrt(L2)*1e-3:.2f} um")
print(f"lambda1 = {lam1:.1f} nm, lambda2 = {lam2:.1f} nm")
print(f"Front gate {V1:.2f} V (from flat band)")
for name, Vb, c in (("A", 0.50, caseA), ("B", 0.43, caseB),
                    ("C", 0.20, caseC)):
    u, s, g, k, x0, sheet = c
    kind = "trigonometric" if g < 0 else "hyperbolic"
    stress = eps / 2 * (phi * s[[0, -1]] * 1e9)**2 / 1e3
    gas = ni * 1e6 * np.exp(u[[0, -1]]) * kB * T / 1e3
    print(f"Case {name}: back gate {Vb:.2f} V, {kind}")
    print(f"  g = {g:.5f} nm^-2 = {g*(10*phi)**2:.5f} (MV/cm)^2")
    print(f"  k or kappa = {k:.5f} nm^-1, x0 = {x0:.3f} nm")
    print(f"  psi front {phi*u[0]:.4f} V, back {phi*u[-1]:.4f} V")
    print(f"  dpsi/dx front {10*phi*s[0]:.4f},"
          f" back {10*phi*s[-1]:.4f} MV/cm")
    print(f"  n front {ni*np.exp(u[0]):.3e},"
          f" back {ni*np.exp(u[-1]):.3e} cm^-3")
    print(f"  field stress front {stress[0]:.3f}, back {stress[1]:.3f} kPa")
    print(f"  gas pressure front {gas[0]:.3f}, back {gas[1]:.3f} kPa")
    print(f"  sheet density {sheet:.3e} cm^-2")
print(f"Border g=0: back gate {Vc:.4f} V, a = {a_c:.3f} nm")
print(f"Same border from boundary-value solver {Vc_num:.4f} V")
print(f"Minimum reaches back surface at back gate {V_edge:.4f} V")
print(f"Saturated border for strong front gate {V_sat:.4f} V")
print(f"Front gate {V1_low:.2f} V: trigonometric for back gate")
print(f"  between {V_lo:.4f} and {V_hi:.4f} V")
for name, c in (("A", caseA), ("C", caseC)):
    for mass in (heavy, light):
        r = quantum_ratio(c[0], mass)
        print(f"Quantum/classical density, case {name}, mass {mass} m0:"
              f" {r:.3f} ({-phi*np.log(r)*1e3:.1f} mV)")
print(f"Peak density / (rough Nc {Nc:.0e} cm^-3): {n_peak/Nc:.3f}")
print(f"Degeneracy excess of pressure at fixed density {100*pressure_excess:.2f} %")
print(f"Largest hole/electron ratio, case C: {hole_ratio:.1e}")
print(f"Largest front insulator field {ins_field:.2f} MV/cm")
print(f"Tunnelling inputs: {barrier:.0f} eV, {ins_mass} m0,"
      f" {mobility:.0f} cm2/Vs")
print(f"Transmission {transmission:.1e}, gate current {J_gate:.1e} A/cm2")
print(f"Upper estimate of quasi-Fermi drop, case A: {fermi_drop:.1e} V")
print(f"Channel-end decay length, linear insulator drop {1/q_end:.2f} nm")
print(f"At {T_hot:.0f} K (gap {gap} eV): n_i = {ni_hot:.2e} cm^-3")
print(f"  border g=0 at back gate {Vc_hot:.4f} V")
print("no test failed")
```

Printed output:

```
Temperature 300 K, thermal voltage 25.852 mV
Film 10 nm, insulators 1 and 2 nm
Permittivities: film 12, insulator 4
Intrinsic density 1.0e+10 cm^-3, L = 41.41 um
lambda1 = 3.0 nm, lambda2 = 6.0 nm
Front gate 0.55 V (from flat band)
Case A: back gate 0.50 V, trigonometric
  g = -0.09325 nm^-2 = -0.00623 (MV/cm)^2
  k or kappa = 0.15268 nm^-1, x0 = 6.953 nm
  psi front 0.5076 V, back 0.4762 V
  dpsi/dx front -0.1414, back 0.0396 MV/cm
  n front 3.364e+18, back 1.001e+18 cm^-3
  field stress front 10.624, back 0.834 kPa
  gas pressure front 13.935, back 4.145 kPa
  sheet density 1.201e+12 cm^-2
Case B: back gate 0.43 V, trigonometric
  g = -0.02536 nm^-2 = -0.00170 (MV/cm)^2
  k or kappa = 0.07963 nm^-1, x0 = 16.345 nm
  psi front 0.5052 V, back 0.4437 V
  dpsi/dx front -0.1492, back -0.0228 MV/cm
  n front 3.073e+18, back 2.839e+17 cm^-3
  field stress front 11.828, back 0.276 kPa
  gas pressure front 12.729, back 1.176 kPa
  sheet density 8.385e+11 cm^-2
Case C: back gate 0.20 V, hyperbolic
  g = 0.46848 nm^-2 = 0.03131 (MV/cm)^2
  k or kappa = 0.34223 nm^-1, x0 = -3.666 nm
  psi front 0.4875 V, back 0.3062 V
  dpsi/dx front -0.2083, back -0.1770 MV/cm
  n front 1.548e+18, back 1.392e+15 cm^-3
  field stress front 23.047, back 16.639 kPa
  gas pressure front 6.413, back 0.006 kPa
  sheet density 2.076e+11 cm^-2
Border g=0: back gate 0.4103 V, a = 3.398 nm
Same border from boundary-value solver 0.4103 V
Minimum reaches back surface at back gate 0.4569 V
Saturated border for strong front gate 0.4175 V
Front gate 0.35 V: trigonometric for back gate
  between 0.3370 and 0.3669 V
Quantum/classical density, case A, mass 0.9 m0: 0.676 (10.1 mV)
Quantum/classical density, case A, mass 0.2 m0: 0.424 (22.2 mV)
Quantum/classical density, case C, mass 0.9 m0: 0.447 (20.8 mV)
Quantum/classical density, case C, mass 0.2 m0: 0.190 (42.9 mV)
Peak density / (rough Nc 3e+19 cm^-3): 0.112
Degeneracy excess of pressure at fixed density 1.98 %
Largest hole/electron ratio, case C: 5.2e-11
Largest front insulator field 0.62 MV/cm
Tunnelling inputs: 3 eV, 0.5 m0, 300 cm2/Vs
Transmission 3.5e-06, gate current 1.2e+01 A/cm2
Upper estimate of quasi-Fermi drop, case A: 3.0e-07 V
Channel-end decay length, linear insulator drop 5.51 nm
At 400 K (gap 1.1 eV): n_i = 3.14e+12 cm^-3
  border g=0 at back gate 0.3591 V
no test failed
```
